# Uniform and Checkerboard Order of Interface Dipoles on a Square Lattice: test program

```python
# Result under test: normal dipoles of fixed size p on a square lattice (constant a)
# have energy per dipole U_F = E0*S/2 when uniform and U_C = -(1-1/sqrt(2))*U_F
# in checkerboard order, with E0 = p^2/(4 pi eps0 eps a^3) and S = sum' 1/(m^2+n^2)^1.5.
# The uniform layer has the potential step p/(eps0 eps a^2); the checkerboard has none.
# Energies in eV, lengths in nm, dipoles in e nm. Lattice tests use a = 1 and E0 = 1.
import numpy as np
import mpmath as mp
from scipy import constants as const

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm per elementary charge
eps0 = 1 / (4 * np.pi * coulomb)                          # e/(V nm)
kB = const.k / const.e                                    # eV/K


def lattice(N):
    """Squared distances and checkerboard signs in the square |m|,|n| <= N."""
    m = np.arange(-N, N + 1)
    r2 = (m[:, None]**2 + m[None, :]**2).astype(float)
    sign = 1.0 - 2.0 * ((m[:, None] + m[None, :]) % 2)
    return r2, sign


def tail(N):
    """Integral of 1/r^3 outside the square of half-width N + 1/2."""
    return 4 * np.sqrt(2) / (N + 0.5)


def cut_sum(N):
    r2, _ = lattice(N)
    return np.sum(r2[r2 > 0]**-1.5)


# Lattice sums: direct summation against zeta functions and the sublattice relation
N = 800
r2, sign = lattice(N)
away = r2 > 0
S = cut_sum(N) + tail(N)
S_check = np.sum(sign[away] * r2[away]**-1.5)
beta = (mp.zeta(1.5, 0.25) - mp.zeta(1.5, 0.75)) / 4**1.5
S_zeta = float(4 * mp.zeta(1.5) * beta)
assert abs(S - S_zeta) < 1e-6
assert abs(S_check + (1 - 1 / np.sqrt(2)) * S_zeta) < 1e-6
S_odd = (S - S_check) / 2

# Potential above an up site, in units p/(4 pi eps0 eps a^2), at height 2a
height = 2.0
kernel = height / (r2 + height**2)**1.5
phi_uniform = kernel.sum() + height * tail(N)
phi_check = np.sum(sign * kernel)
decay = 4 * np.exp(-np.sqrt(2) * np.pi * height)
assert abs(phi_uniform / (2 * np.pi) - 1) < 1e-4
assert abs(phi_check / (2 * np.pi * decay) - 1) < 1e-3

# Example parameters: rough typical values for an SiO2/HfO2 stack,
# with the dipoles centred on the boundary (the energies and step depend on this)
a, p = 0.5, 0.04
eps_ox, eps_hk = 3.9, 20.0
t_ox, t_hk = 1.0, 2.0
length = 0.2
inv_eps = (1 / eps_ox + 1 / eps_hk) / 2


def image_pair_energy(R, d, e1, e2):
    """Two parallel dipoles (unit charges, length d) across a dielectric boundary."""
    far = np.hypot(R, d)
    k = (e1 - e2) / (e1 + e2)
    lower = (1 / R + k / far) / e1
    upper = (1 / R - k / far) / e2
    cross = -2 * (2 / (e1 + e2)) / far
    return coulomb * (lower + upper + cross)


# Small-length limit of the image-charge energy against the mean inverse permittivity
small = 0.005
image_value = image_pair_energy(a, small, eps_ox, eps_hk) / small**2
assert abs(image_value / (coulomb * inv_eps / a**3) - 1) < 1e-3

# Shorted plates at +-2a in a uniform medium: explicit image layers, spacing 4a
M = 40
q2, q_sign = lattice(M)
inside = q2 > 0
layer_sum = np.zeros_like(q2)
layer_sum[inside] = q2[inside]**-1.5
for n in range(1, 2001):
    z2 = (4.0 * n)**2
    layer_sum += 2 * (q2 - 2 * z2) / (q2 + z2)**2.5
plate_uniform = layer_sum.sum() / 2
plate_check = np.sum(q_sign * layer_sum) / 2
# C*step^2*a^2/2 in units of E0, for plate separation 4a
capacitor_gain = 0.5 * (1 / 4.0) * 4 * np.pi
assert abs(plate_uniform - (S / 2 - capacitor_gain)) < 1e-3
assert abs(plate_check - S_check / 2) < 1e-3

# All states of a periodic 4x4 cell
K = 60
img = 4.0 * np.arange(-K, K + 1)
J_disp = np.zeros((4, 4))
for i in range(4):
    for j in range(4):
        dx = i if i <= 2 else i - 4
        dy = j if j <= 2 else j - 4
        d2 = (img[:, None] + dx)**2 + (img[None, :] + dy)**2
        J_disp[i, j] = np.sum(d2[d2 > 0]**-1.5) + tail(K) / 64
assert abs(J_disp.sum() - S) < 1e-4
sites = [(i, j) for i in range(4) for j in range(4)]
J = np.array([[J_disp[(u[0] - v[0]) % 4, (u[1] - v[1]) % 4] for v in sites]
              for u in sites])
codes = np.arange(2**16)
spins = 2.0 * ((codes[:, None] >> np.arange(16)) & 1) - 1
cell_energy = 0.5 * np.sum((spins @ J) * spins, axis=1)
net = spins.sum(axis=1)
pattern = np.array([(-1.0)**(i + j) for i, j in sites])
staggered = spins @ pattern / 16
lowest = np.flatnonzero(cell_energy < cell_energy.min() + 1e-6)
assert len(lowest) == 2 and np.all(np.abs(staggered[lowest]) == 1)
assert abs(cell_energy.min() / 16 - S_check / 2) < 1e-4

# Bias threshold: uniform is lowest just above 2*U_F, and not at 1.9*U_F,
# although 1.9*U_F already exceeds the gap between uniform and checkerboard
U_unit = S / 2
assert 1.9 * U_unit > (S - S_check) / 2
above = cell_energy - 2.002 * U_unit * net
below = cell_energy - 1.9 * U_unit * net
assert net[np.argmin(above)] == 16
assert net[np.argmin(below)] < 16


def thermal(E0, T, bias=0.0):
    """Rms checkerboard order and mean net alignment of the 4x4 cell."""
    E = E0 * cell_energy - bias * net
    w = np.exp(-(E - E.min()) / (kB * T))
    w /= w.sum()
    return np.sqrt(np.sum(w * staggered**2)), np.sum(w * net) / 16


# Worked example
E0 = coulomb * p**2 * inv_eps / a**3
U_F, U_C = E0 * S / 2, E0 * S_check / 2
gap = U_F - U_C
step = p * inv_eps / (eps0 * a**2)

# Finite dipole length at the same p
R = np.sqrt(r2[away])
ratio = length / a
s = np.sqrt(R**2 + ratio**2)
finite = 2 / (R * s * (R + s))
U_F_len = E0 * (finite.sum() + tail(N)) / 2
U_C_len = E0 * np.sum(sign[away] * finite) / 2
assert U_C_len < 0 < U_F_len

# Local field of the other dipoles, averaged over the two sides of the boundary,
# and the moment this mean field induces
alpha = 0.002                                  # polarizability volume, nm^3
field_F, field_C = 2 * U_F / p, -2 * U_C / p   # magnitudes, V/nm
soft_F = alpha * field_F / coulomb / p
soft_C = alpha * field_C / coulomb / p

# Shorted electrodes: ideal metals with equal work functions
series = t_ox / eps_ox + t_hk / eps_hk
short_gain = 0.5 * eps0 / series * step**2 * a**2
E_ox, E_hk = step / series / eps_ox, step / series / eps_hk

# Optical permittivities at the same p
opt_ox, opt_hk = 2.1, 4.0
scale = (1 / opt_ox + 1 / opt_hk) / 2 / inv_eps
T = 300.0
bias = 0.10
order_static, _ = thermal(E0, T)
order_optical, _ = thermal(E0 * scale, T)
order_random = np.sqrt(np.mean(staggered**2))
_, aligned = thermal(E0, T, bias)

print(f"Sum S, N=1 without tail: {cut_sum(1):.4f}")
print(f"Sum S, N=1 with tail: {cut_sum(1) + tail(1):.4f}")
print(f"Sum S, N=2 without tail: {cut_sum(2):.4f}")
print(f"Sum S, N=2 with tail: {cut_sum(2) + tail(2):.4f}")
print(f"Sum S, N={N} with tail: {S:.5f}")
print(f"Sum S from zeta functions: {S_zeta:.5f}")
print(f"Checkerboard sum, direct: {S_check:.5f}")
print(f"Odd-site sum: {S_odd:.5f}")
print(f"Ratio U_C/U_F: {S_check / S:.5f}")
print(f"Checkerboard/uniform potential at 2a: {phi_check / phi_uniform:.3e}")
print(f"Same from leading wave: {decay:.3e}")
print(f"Lattice constant a: {a:.2f} nm")
print(f"Dipole p: {p:.3f} e nm")
print(f"Dipole p converted: {p * const.e * 1e-9 * const.c * 1e21:.2f} D")
print(f"Dipole density: {1e14 / a**2:.2e} cm^-2")
print(f"Permittivity SiO2, HfO2: {eps_ox:.1f}, {eps_hk:.1f}")
print(f"Effective permittivity: {1 / inv_eps:.3f}")
print(f"Energy scale E0: {1e3 * E0:.3f} meV")
print(f"Uniform energy U_F: {1e3 * U_F:.2f} meV per dipole")
print(f"Checkerboard energy U_C: {1e3 * U_C:.2f} meV per dipole")
print(f"Gap U_F-U_C: {1e3 * gap:.2f} meV per dipole")
print(f"Gap per area: {gap * const.e * 1e18 / a**2 * 1e3:.2f} mJ/m^2")
print(f"Uniform step: {step:.3f} V")
print(f"Checkerboard step: {step * pattern.mean():.3f} V")
print(f"Bias where uniform and checkerboard energies cross: {1e3 * gap:.2f} meV")
print(f"Bias for uniform ground state: {2e3 * U_F:.2f} meV")
print(f"Cost of one flip in checkerboard: {-4e3 * U_C:.2f} meV")
print(f"Finite dipole length: {length:.2f} nm")
print(f"U_F with finite length: {1e3 * U_F_len:.2f} meV")
print(f"U_C with finite length: {1e3 * U_C_len:.2f} meV")
print(f"Local field, mean of both sides, uniform: {10 * field_F:.2f} MV/cm")
print(f"Local field, mean of both sides, checkerboard: {10 * field_C:.2f} MV/cm")
print(f"Polarizability volume: {alpha:.4f} nm^3")
print(f"Moment loss at mean field, uniform: {100 * soft_F:.2f} %")
print(f"Moment gain at mean field, checkerboard: {100 * soft_C:.2f} %")
print(f"Thickness SiO2, HfO2: {t_ox:.1f}, {t_hk:.1f} nm")
print(f"Shorted electrodes lower U_F by: {1e3 * short_gain:.2f} meV")
print(f"Gap with shorted electrodes: {1e3 * (gap - short_gain):.2f} meV")
print(f"Shorted field in SiO2: {10 * E_ox:.2f} MV/cm")
print(f"Shorted field in HfO2: {10 * E_hk:.2f} MV/cm")
print(f"Optical permittivities: {opt_ox:.1f}, {opt_hk:.1f}")
print(f"Gap with optical values, same p: {1e3 * gap * scale:.2f} meV")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {1e3 * kB * T:.2f} meV")
print(f"4x4 rms checkerboard order, random: {order_random:.3f}")
print(f"4x4 rms order, static values: {order_static:.3f}")
print(f"4x4 rms order, optical values: {order_optical:.3f}")
print(f"Bonding bias h: {bias:.2f} eV")
print(f"4x4 net alignment with this bias: {aligned:.4f}")
print(f"Thermal mean step with this bias: {aligned * step:.3f} V")
print("verified")
```

Output:

```
Sum S, N=1 without tail: 5.4142
Sum S, N=1 with tail: 9.1854
Sum S, N=2 without tail: 6.8065
Sum S, N=2 with tail: 9.0693
Sum S, N=800 with tail: 9.03362
Sum S from zeta functions: 9.03362
Checkerboard sum, direct: -2.64589
Odd-site sum: 5.83975
Ratio U_C/U_F: -0.29289
Checkerboard/uniform potential at 2a: 5.534e-04
Same from leading wave: 5.534e-04
Lattice constant a: 0.50 nm
Dipole p: 0.040 e nm
Dipole p converted: 1.92 D
Dipole density: 4.00e+14 cm^-2
Permittivity SiO2, HfO2: 3.9, 20.0
Effective permittivity: 6.527
Energy scale E0: 2.824 meV
Uniform energy U_F: 12.75 meV per dipole
Checkerboard energy U_C: -3.74 meV per dipole
Gap U_F-U_C: 16.49 meV per dipole
Gap per area: 10.57 mJ/m^2
Uniform step: 0.444 V
Checkerboard step: 0.000 V
Bias where uniform and checkerboard energies cross: 16.49 meV
Bias for uniform ground state: 25.51 meV
Cost of one flip in checkerboard: 14.94 meV
Finite dipole length: 0.20 nm
U_F with finite length: 11.98 meV
U_C with finite length: -3.25 meV
Local field, mean of both sides, uniform: 6.38 MV/cm
Local field, mean of both sides, checkerboard: 1.87 MV/cm
Polarizability volume: 0.0020 nm^3
Moment loss at mean field, uniform: 2.21 %
Moment gain at mean field, checkerboard: 0.65 %
Thickness SiO2, HfO2: 1.0, 2.0 nm
Shorted electrodes lower U_F by: 3.81 meV
Gap with shorted electrodes: 12.68 meV
Shorted field in SiO2: 3.19 MV/cm
Shorted field in HfO2: 0.62 MV/cm
Optical permittivities: 2.1, 4.0
Gap with optical values, same p: 39.08 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
4x4 rms checkerboard order, random: 0.250
4x4 rms order, static values: 0.289
4x4 rms order, optical values: 0.356
Bonding bias h: 0.10 eV
4x4 net alignment with this bias: 0.9940
Thermal mean step with this bias: 0.441 V
verified
```
